**Chebyshev transmission law and unit-transmission peaks of N identical barriers**

The program tests T_N = 1/[1 + |β|² U_{N−1}(cos φ)²], where φ is the Bloch phase per cell, U_{N−1} is a Chebyshev polynomial of the second kind, |β|² = (1 − T₁)/T₁, and T₁ is the transmission of one barrier. It asserts that this law agrees with a simultaneous solution of all interface conditions for N = 2, 3, 5 and 7, and for an asymmetric barrier with N = 5. For five barriers it asserts that each of the two lowest minibands has four unit-transmission points, and that they coincide with plane-wave Bloch energies at φ = mπ/5. Further assertions cover the monotonic bands, the link between band slope and current, the peak widths, and the transmission at band edges and in the gap. The output shows lowest-band peaks at 45.56, 49.92, 56.17 and 62.27 meV, where a single barrier transmits between 8 and 11 %. The fifth band has five unit points, because one barrier is itself transparent at 1.240 eV. When the first barrier is widened to 3 nm, no unit point is found in the energy range of the original lowest band, and the highest transmission is 0.62.

## Numerical check

```python
"""
Result under test: for N identical barriers, with one-cell amplitudes t and r,
    T_N = 1 / (1 + beta2 * U_{N-1}(cos phi)^2),   cos phi = Re(1/t),
    beta2 = (1 - T_1)/T_1,
where U is the Chebyshev polynomial of the second kind, phi the Bloch phase
per period and T_1 = |t|^2. Each miniband has N-1 collective points with
T_N = 1, at phi = m*pi/N; transparency of one barrier (beta2 = 0) adds others.
Direct side: simultaneous solution of all interface conditions, and plane-wave
diagonalization of the periodic Hamiltonian. Energies in eV, lengths in nm.
A structure is a list of segments (potential, width); both leads are at zero.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_chebyu

MASS_RATIO, HEIGHT, BARRIER, WELL, N = 0.1, 0.3, 2.0, 6.0, 5
# wave number squared (nm^-2) per eV of kinetic energy
C = 2 * MASS_RATIO * const.m_e * const.e * 1e-18 / const.hbar**2
CELL = [(HEIGHT, BARRIER), (0.0, WELL)]
PERIOD = BARRIER + WELL


def chain(cell, number):
    """number barriers separated by number-1 spacers"""
    return (cell * number)[:-1]


def scatter(segments, energies):
    """r and t from one linear system holding all matching conditions"""
    E = np.atleast_1d(np.asarray(energies, dtype=float))
    J = len(segments)
    size = 2 * J + 2
    lead = np.sqrt(C * E)
    k = [np.sqrt(C * (E - v) + 0j) for v, _ in segments]
    p = [np.exp(1j * kj * s[1]) for kj, s in zip(k, segments)]
    A = np.zeros((len(E), size, size), dtype=complex)
    rhs = np.zeros((len(E), size, 1), dtype=complex)
    A[:, 0, 0], A[:, 1, 0] = -1, lead
    rhs[:, 0, 0], rhs[:, 1, 0] = 1, lead
    for j in range(J):
        right, left = 1 + 2 * j, 2 + 2 * j
        row = 2 * j
        sign = 1 if j == 0 else -1
        A[:, row, right], A[:, row, left] = sign, sign * p[j]
        A[:, row + 1, right] = sign * k[j]
        A[:, row + 1, left] = -sign * k[j] * p[j]
        A[:, row + 2, right], A[:, row + 2, left] = p[j], 1
        A[:, row + 3, right], A[:, row + 3, left] = k[j] * p[j], -k[j]
    A[:, size - 2, size - 1] = -1
    A[:, size - 1, size - 1] = -lead
    x = np.linalg.solve(A, rhs)[:, :, 0]
    return x[:, 0], x[:, -1]


def transmission(segments, energies):
    return np.abs(scatter(segments, energies)[1])**2


def bloch(cell, phi, vectors=False, cutoff=60):
    """eigenvalues of the periodic Hamiltonian at Bloch phase phi"""
    d = sum(s[1] for s in cell)
    n = np.arange(-cutoff, cutoff + 1)
    G = 2 * np.pi * (n[:, None] - n[None, :]) / d
    safe = np.where(G == 0, 1.0, G)
    H = np.zeros(G.shape, dtype=complex)
    x = 0.0
    for v, w in cell:
        part = (np.exp(-1j * G * x) - np.exp(-1j * G * (x + w))) / (1j * safe)
        H += v / d * np.where(G == 0, w, part)
        x += w
    q = (phi + 2 * np.pi * n) / d
    H += np.diag(q**2 / C)
    if vectors:
        values, states = np.linalg.eigh(H)
        return values, states, q
    return np.linalg.eigvalsh(H)


def band_edges(cell, index):
    return sorted((bloch(cell, 0.0)[index], bloch(cell, np.pi)[index]))


def unit_points(segments, low, high):
    """energies at which the directly computed reflection vanishes"""
    E = np.linspace(low, high, 1503)[1:-1]
    R = np.abs(scatter(segments, E)[0])**2
    found = []
    for i in range(1, len(E) - 1):
        if R[i] < R[i - 1] and R[i] <= R[i + 1]:
            best = minimize_scalar(
                lambda e: abs(scatter(segments, e)[0][0])**2,
                bounds=(E[i - 1], E[i + 1]), method="bounded",
                options={"xatol": 1e-12})
            if best.fun < 1e-9:
                found.append(best.x)
    return np.array(found)


def closed_form(E, barrier=BARRIER):
    """cos(phi) and beta2 of the rectangular barrier"""
    k = np.sqrt(C * E)
    kappa = np.sqrt(C * (HEIGHT - E) + 0j)
    sh, ch = np.sinh(kappa * barrier), np.cosh(kappa * barrier)
    cosine = (ch * np.cos(k * WELL)
              + (kappa**2 - k**2) / (2 * k * kappa) * sh * np.sin(k * WELL))
    beta2 = HEIGHT**2 * sh**2 / (4 * E * (HEIGHT - E))
    return np.real(cosine), np.real(beta2)


def chebyshev_T(cosine, beta2, number):
    return 1 / (1 + beta2 * eval_chebyu(number - 1, cosine)**2)


# One-cell closed forms and N-barrier formula against direct matching
E_test = np.linspace(0.0123, 1.4567, 700)
r1, t1 = scatter(CELL, E_test)
cosine, beta2 = closed_form(E_test)
assert np.allclose(np.real(1 / t1), cosine, rtol=1e-9, atol=1e-9)
assert np.allclose(np.abs(r1 / t1)**2, beta2, rtol=1e-8, atol=1e-10)
deviation = 0.0
for number in (2, 3, 5, 7):
    direct = transmission(chain(CELL, number), E_test)
    deviation = max(deviation, np.max(np.abs(
        direct - chebyshev_T(cosine, beta2, number))))
assert deviation < 1e-8

# The same formula for a barrier without mirror symmetry
SKEW = [(0.3, 1.0), (0.15, 1.5), (0.0, 5.5)]
rs, ts = scatter(SKEW, E_test)
skew_formula = chebyshev_T(np.real(1 / ts), np.abs(rs / ts)**2, N)
skew_direct = transmission(chain(SKEW, N), E_test)
assert np.max(np.abs(skew_formula - skew_direct)) < 1e-8
skew_count = len(unit_points(chain(SKEW, N), *band_edges(SKEW, 0)))
assert skew_count == N - 1

print(f"mass: {MASS_RATIO} electron masses; barrier height: {HEIGHT} eV")
print(f"barrier width: {BARRIER} nm; spacer: {WELL} nm; N = {N}")
print(f"k^2 per eV: {C:.5f} nm^-2")
print(f"largest |T direct - T formula|, N=2,3,5,7: {deviation:.1e}")
print(f"asymmetric barrier, unit points in band 1: {skew_count}")

# Lowest band of a repulsive chain starts above the lead bottom
cos_zero = np.real(1 / scatter(CELL, 1e-7)[1][0])
assert cos_zero > 1 and bloch(CELL, 0.0)[0] > 0
assert bloch([(-HEIGHT, BARRIER), (0.0, WELL)], 0.0)[0] < 0
print(f"half trace of cell matrix at E = 1e-7 eV: {cos_zero:.4f}")

# Monotonic bands and slope = hbar * current of the normalized Bloch state
phases = np.linspace(0.0, np.pi, 41)
levels = np.array([bloch(CELL, ph)[:5] for ph in phases])
for j in range(5):
    steps = np.diff(levels[:, j])
    assert np.all(steps > 0) or np.all(steps < 0)
phi0, h = 1.1, 1e-3
slope = (bloch(CELL, phi0 + h)[0] - bloch(CELL, phi0 - h)[0]) / (2 * h)
_, states, q = bloch(CELL, phi0, vectors=True)
for x in (1.0, 5.0):
    waves = states[:, 0] * np.exp(1j * q * x) / np.sqrt(PERIOD)
    psi, dpsi = waves.sum(), (1j * q * waves).sum()
    hbar_current = 2 / C * np.imag(np.conj(psi) * dpsi)
    # one per cent allows for the truncated plane-wave series of dpsi
    assert abs(hbar_current / slope - 1) < 1e-2
print(f"dE/dphi at phi = {phi0} rad, band 1: {slope*1e3:.4f} meV/rad")
print(f"hbar*J of that state at x = 5 nm: {hbar_current*1e3:.4f} meV/rad")

# Peak positions from scattering against independent Bloch energies
peaks = {}
for j in (0, 1):
    low, high = band_edges(CELL, j)
    peaks[j] = unit_points(chain(CELL, N), low, high)
    expected = np.sort([bloch(CELL, m * np.pi / N)[j] for m in range(1, N)])
    assert len(peaks[j]) == N - 1
    assert np.max(np.abs(peaks[j] - expected)) < 1e-6
    print(f"band {j+1}: {low*1e3:.3f} to {high*1e3:.3f} meV,"
          f" unit points: {len(peaks[j])}")
    print("  peaks from scattering (meV): "
          + ", ".join(f"{e*1e3:.3f}" for e in peaks[j]))
    print("  Bloch energies at m*pi/5 (meV): "
          + ", ".join(f"{e*1e3:.3f}" for e in expected))
low1, high1 = band_edges(CELL, 0)
for number in (2, 3, 7):
    count = len(unit_points(chain(CELL, number), low1, high1))
    assert count == number - 1
    print(f"N = {number}: unit points in band 1: {count}")


def widths(barrier):
    """per peak of band 1: energy, predicted and direct full half-width"""
    cell = [(HEIGHT, barrier), (0.0, WELL)]
    structure = chain(cell, N)
    low, high = band_edges(cell, 0)
    rows = []
    for m in range(1, N):
        phi = m * np.pi / N
        Em = brentq(lambda e: closed_form(e, barrier)[0] - np.cos(phi),
                    low, high)
        step = 1e-6
        dcos = (closed_form(Em + step, barrier)[0]
                - closed_form(Em - step, barrier)[0]) / (2 * step)
        dphi = abs(dcos) / np.sin(phi)
        b = np.sqrt(closed_form(Em, barrier)[1])
        predicted = 2 * np.sin(phi) / (N * b * dphi)

        def half(e):
            return transmission(structure, e)[0] - 0.5
        direct = (brentq(half, Em, Em + predicted)
                  - brentq(half, Em - predicted, Em))
        rows.append((Em, predicted, direct))
    return np.array(rows)


thin, thick = widths(BARRIER), widths(2 * BARRIER)
error_thin = np.max(np.abs(thin[:, 1] / thin[:, 2] - 1))
error_thick = np.max(np.abs(thick[:, 1] / thick[:, 2] - 1))
# the width law is the leading term for large beta, so its error must shrink
assert error_thin < 0.05 and error_thick < 0.005
assert error_thick < error_thin
single = transmission([CELL[0]], thin[:, 0])
print("band 1 peaks: m, E (meV), T of one barrier, |beta|,"
      " width law (meV), width direct (meV)")
for m, (row, T1) in enumerate(zip(thin, single), 1):
    print(f"  {m}  {row[0]*1e3:.3f}  {T1:.4f}  {np.sqrt(1/T1-1):.3f}"
          f"  {row[1]*1e3:.4f}  {row[2]*1e3:.4f}")
print(f"largest width-law error, 2 nm barriers: {100*error_thin:.2f} %")
print(f"largest width-law error, 4 nm barriers: {100*error_thick:.3f} %")

# Edges, valleys and middle of the band
for name, edge in (("lower", low1), ("upper", high1)):
    direct = transmission(chain(CELL, N), edge)[0]
    T1 = transmission([CELL[0]], edge)[0]
    law = 1 / (1 + N**2 * (1 / T1 - 1))
    assert abs(direct / law - 1) < 1e-3
    print(f"{name} edge of band 1: T_5 direct {direct:.6f}, law {law:.6f}")
E_in = np.linspace(low1, high1, 802)[1:-1]
c_in, b_in = closed_form(E_in)
floor = 1 / (1 + b_in / (1 - c_in**2))
assert np.all(transmission(chain(CELL, N), E_in) >= floor - 1e-9)
E_mid = bloch(CELL, np.pi / 2)[0]
T_mid = transmission(chain(CELL, N), E_mid)[0]
T_one = transmission([CELL[0]], E_mid)[0]
assert abs(T_mid - T_one) < 1e-5
print(f"phi = pi/2 at {E_mid*1e3:.3f} meV: T_5 = {T_mid:.5f},"
      f" T_1 = {T_one:.5f}")

# Gap between the first two bands
low2, high2 = band_edges(CELL, 1)
E_gap = (high1 + low2) / 2
r_gap, t_gap = scatter(CELL, E_gap)
theta = np.arccosh(abs(np.real(1 / t_gap[0])))
b_gap = abs(r_gap[0] / t_gap[0])**2
law = 1 / (1 + b_gap * (np.sinh(N * theta) / np.sinh(theta))**2)
direct = transmission(chain(CELL, N), E_gap)[0]
assert abs(direct / law - 1) < 1e-7
assert np.max(transmission(chain(CELL, N),
                           np.linspace(high1, low2, 500))) < 0.5
print(f"mid-gap {E_gap*1e3:.3f} meV: theta = {theta:.4f},"
      f" T_5 direct {direct:.4e}, law {law:.4e}")

# Transparency of one barrier adds a unit point to its band
E_single = HEIGHT + (np.pi / BARRIER)**2 / C
assert abs(scatter([CELL[0]], E_single)[0][0]) < 1e-10
index = next(j for j in range(12)
             if band_edges(CELL, j)[0] < E_single < band_edges(CELL, j)[1])
low, high = band_edges(CELL, index)
points = unit_points(chain(CELL, N), low, high)
collective = [bloch(CELL, m * np.pi / N)[index] for m in range(1, N)]
expected = np.sort(collective + [E_single])
assert len(points) == N
# reflection is very flat here, so positions are compared to 0.01 meV
assert np.max(np.abs(points - expected)) < 1e-5
phi_single = np.arccos(closed_form(E_single)[0])
print(f"one barrier transparent at {E_single:.5f} eV,"
      f" phi/pi = {phi_single/np.pi:.4f}")
print(f"band {index+1}: {low:.5f} to {high:.5f} eV,"
      f" unit points: {len(points)}")
print("  their energies (eV): " + ", ".join(f"{e:.5f}" for e in points))

# Identity of the barriers matters: widen only the first one
altered = [(HEIGHT, 1.5 * BARRIER)] + chain(CELL, N)[1:]
altered_count = len(unit_points(altered, low1, high1))
altered_max = np.max(transmission(altered, np.linspace(low1, high1, 4001)))
assert altered_count == 0 and altered_max < 0.999
print(f"first barrier widened to {1.5*BARRIER} nm: unit points in band 1:"
      f" {altered_count}, highest T = {altered_max:.4f}")

print("finished without a failed check")
```

Running it gives:

```
mass: 0.1 electron masses; barrier height: 0.3 eV
barrier width: 2.0 nm; spacer: 6.0 nm; N = 5
k^2 per eV: 2.62468 nm^-2
largest |T direct - T formula|, N=2,3,5,7: 1.8e-14
asymmetric barrier, unit points in band 1: 4
half trace of cell matrix at E = 1e-7 eV: 10.6597
dE/dphi at phi = 1.1 rad, band 1: 7.9535 meV/rad
hbar*J of that state at x = 5 nm: 7.9523 meV/rad
band 1: 44.025 to 64.963 meV, unit points: 4
  peaks from scattering (meV): 45.562, 49.918, 56.169, 62.270
  Bloch energies at m*pi/5 (meV): 45.562, 49.918, 56.169, 62.270
band 2: 169.765 to 258.302 meV, unit points: 4
  peaks from scattering (meV): 176.493, 194.435, 219.216, 245.005
  Bloch energies at m*pi/5 (meV): 176.493, 194.435, 219.216, 245.005
N = 2: unit points in band 1: 1
N = 3: unit points in band 1: 2
N = 7: unit points in band 1: 6
band 1 peaks: m, E (meV), T of one barrier, |beta|, width law (meV), width direct (meV)
  1  45.562  0.0781  3.435  0.3306  0.3337
  2  49.918  0.0860  3.260  1.0273  1.0420
  3  56.169  0.0974  3.045  1.3200  1.3388
  4  62.270  0.1086  2.865  0.6502  0.6574
largest width-law error, 2 nm barriers: 1.42 %
largest width-law error, 4 nm barriers: 0.052 %
lower edge of band 1: T_5 direct 0.003250, law 0.003250
upper edge of band 1: T_5 direct 0.005099, law 0.005099
phi = pi/2 at 52.902 meV: T_5 = 0.09140, T_1 = 0.09140
mid-gap 117.364 meV: theta = 1.4061, T_5 direct 3.1278e-06, law 3.1278e-06
one barrier transparent at 1.24008 eV, phi/pi = 0.4456
band 5: 1.03010 to 1.53742 eV, unit points: 5
  their energies (eV): 1.11635, 1.21653, 1.24008, 1.32167, 1.43150
first barrier widened to 3.0 nm: unit points in band 1: 0, highest T = 0.6220
finished without a failed check
```
